# Choosing the phonon cutoff for a Jahn–Teller-reduced spin–orbit splitting in diamond: test program

```python
"""
Result under test: in the linear E-by-e Jahn-Teller model the spin-orbit splitting
of the ground level is Delta = p*lambda + O(lambda^3), where the Ham factor p is the
alternating sum of phonon weights of the ground vector of a tridiagonal matrix, and
truncation at N phonons has a computable error bound.
Symbols: hw = phonon quantum, ejt = Jahn-Teller energy, S = ejt/hw, lam = bare
spin-orbit splitting, Lam = lam/hw, N = largest total phonon number kept.
Energies inside the functions are in units of hw unless stated otherwise.
"""
import itertools
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy import constants as const

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
I2 = np.eye(2)


def hop(n, S):
    """Coupling between chain sites n and n+1."""
    return np.sqrt(2 * S * (n // 2 + 1))


def chain(S, Lam, N):
    """Levels and vectors of the j=1/2 chain with spin-orbit term."""
    n = np.arange(N + 1)
    return eigh_tridiagonal(n + 1 + 0.5 * Lam * (-1.0) ** n, hop(n[:-1], S))


def ham_factor(S, N):
    c = chain(S, 0.0, N)[1][:, 0]
    return float(np.sum((-1.0) ** np.arange(N + 1) * c ** 2))


def splitting(S, Lam, N):
    return chain(S, Lam, N)[0][0] - chain(S, -Lam, N)[0][0]


def certificate(S, N):
    """Residual, lower bound of second level, bounds on energy and p errors."""
    assert N + 1 >= S
    vals, vecs = chain(S, 0.0, N)
    residual = hop(N, S) * abs(vecs[N, 0])
    n = np.arange(N + 1)
    diagonal = n + 1.0
    diagonal[-1] -= hop(N, S)
    block = eigh_tridiagonal(diagonal, hop(n[:-1], S), eigvals_only=True)
    tail = N + 2 - hop(N, S) - hop(N + 1, S)
    second_low = min(block[1], tail)
    gap = second_low - vals[0]
    if gap <= 0:
        return residual, second_low, np.inf, np.inf
    return residual, second_low, residual ** 2 / gap, 2 * residual / gap


def full_levels(S, Lam, N, strain=0.0, quad=0.0):
    """All levels of orbital x spin x Cartesian oscillators, depth S held fixed."""
    f = np.sqrt(2 * S * (1 - 2 * quad))
    k = N + 3
    a = np.diag(np.sqrt(np.arange(1.0, k)), 1)
    x, one = (a + a.T) / np.sqrt(2), np.eye(k)
    total = np.add.outer(np.arange(k), np.arange(k)).ravel()
    keep = np.ix_(total <= N, total <= N)
    X, Y = np.kron(x, one)[keep], np.kron(one, x)[keep]
    diff = (np.kron(x @ x, one) - np.kron(one, x @ x))[keep]
    XY = np.kron(x, x)[keep]
    unit = np.eye(len(X))
    orbital = (np.kron(I2, np.diag(total[total <= N] + 1.0))
               + np.kron(SZ, f * X + strain * unit + quad * diff)
               + np.kron(SX, f * Y - 2 * quad * XY))
    H = np.kron(I2, orbital) + 0.5 * Lam * np.kron(SZ, np.kron(SY, unit))
    return np.linalg.eigvalsh(H)


def grid_splitting(S, Lam, points=25, h=0.5):
    """Spin-up splitting from a sinc grid in the two coordinates."""
    i = np.arange(points)
    q = (i - points // 2) * h
    d = i[:, None] - i[None, :]
    T = np.where(d == 0, np.pi ** 2 / 6, (-1.0) ** d / np.where(d == 0, 1, d) ** 2)
    T = T / h ** 2
    one = np.eye(points)
    X, Y = np.kron(np.diag(q), one), np.kron(one, np.diag(q))
    H0 = np.kron(T, one) + np.kron(one, T) + 0.5 * (X @ X + Y @ Y)
    H = (np.kron(I2, H0) + np.sqrt(2 * S) * (np.kron(SZ, X) + np.kron(SX, Y))
         + 0.5 * Lam * np.kron(SY, np.eye(points ** 2)))
    e = eigh(H, eigvals_only=True, subset_by_index=[0, 1])
    return e[1] - e[0]


def multimode_factor(quanta, depths, N):
    """Ham factor with several e modes; quanta and depths in one common unit."""
    K = len(quanta)
    states = []
    for occ in itertools.product(range(N + 1), repeat=2 * K):
        if sum(occ) <= N:
            l = sum(occ[0::2]) - sum(occ[1::2])
            if l == 0:
                states.append((1,) + occ)
            elif l == 1:
                states.append((-1,) + occ)
    index = {s: i for i, s in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    for s, i in index.items():
        H[i, i] = sum(w * (s[1 + 2 * k] + s[2 + 2 * k] + 1)
                      for k, w in enumerate(quanta))
        if s[0] == 1:
            for k in range(K):
                g = np.sqrt(2 * depths[k] * quanta[k])
                r, l = s[1 + 2 * k], s[2 + 2 * k]
                up, down = list(s), list(s)
                up[0] = down[0] = -1
                up[1 + 2 * k] += 1
                down[2 + 2 * k] -= 1
                for target, amp in ((up, np.sqrt(r + 1)), (down, np.sqrt(l))):
                    j = index.get(tuple(target))
                    if j is not None:
                        H[i, j] += g * amp
                        H[j, i] += g * amp
    c = eigh(H, subset_by_index=[0, 0])[1][:, 0]
    return float(np.sum(np.array([s[0] for s in states]) * c ** 2))


# ---- example parameters, rough values for a silicon-vacancy centre (meV) ----
hw, ejt, lam = 85.0, 42.0, 0.8
barrier, strain = 3.0, 0.1
S, Lam = ejt / hw, lam / hw
NREF = 120
p = ham_factor(S, NREF)
delta = splitting(S, Lam, NREF)
to_GHz = 1e-3 * const.e / const.h / 1e9

# ---- chain against the full Hamiltonian and against a coordinate grid ----
NF = 18
levels = full_levels(S, Lam, NF)
assert abs(levels[1] - levels[0]) < 1e-10 and abs(levels[3] - levels[2]) < 1e-10
assert abs((levels[2] - levels[0]) - splitting(S, Lam, NF)) < 1e-10
delta_grid = grid_splitting(S, Lam)
assert abs(delta_grid / delta - 1) < 1e-6
vibronic_gap = levels[4] - levels[0]
assert vibronic_gap > 10 * delta

# ---- first order in spin-orbit coupling, with a cubic remainder ----
remainder = [splitting(S, L, NREF) - p * L for L in (0.05, 0.1)]
assert 7.5 < remainder[1] / remainder[0] < 8.5

# ---- weak and strong coupling limits ----
weak = (1 - ham_factor(1e-4, 20)) / 4e-4
assert abs(weak - 1) < 2e-3
strong = [16 * s ** 2 * ham_factor(s, 500) for s in (40.0, 80.0)]
assert abs(strong[1] - 1) < abs(strong[0] - 1) < 0.2
assert abs(2 * strong[1] - strong[0] - 1) < 0.01   # removes the 1/S correction

# ---- convergence and its certificate ----
reference = chain(S, 0.0, NREF)[0]
rows, last_energy = [], np.inf
for N in (1, 2, 3, 4, 6, 8, 10, 12, 16):
    vals, vecs = chain(S, 0.0, N)
    res, second_low, e_bound, p_bound = certificate(S, N)
    padded = np.append(vecs[:, 0], [0.0, 0.0])
    m = np.arange(N + 3)
    big = np.diag(m + 1.0) + np.diag(hop(m[:-1], S), 1) + np.diag(hop(m[:-1], S), -1)
    assert abs(np.linalg.norm(big @ padded - vals[0] * padded) - res) < 1e-12
    assert second_low <= reference[1] + 1e-12
    e_err, p_err = vals[0] - reference[0], abs(ham_factor(S, N) - p)
    assert -1e-12 < e_err <= e_bound + 1e-12 and p_err <= p_bound + 1e-12
    assert vals[0] <= last_energy + 1e-12
    last_energy = vals[0]
    rows.append((N, ham_factor(S, N), hw * splitting(S, Lam, N), p_err, p_bound))

needed = []
for s in (0.1, 0.5, 2.0, 8.0):
    N = max(1, int(np.ceil(s)))
    while certificate(s, N)[3] > 1e-6:
        N += 1
        assert N < 300
    assert abs(ham_factor(s, N) - ham_factor(s, 400)) < 1e-6
    needed.append((s, N, ham_factor(s, N)))

# ---- strain: reduction factor q and the combined splitting ----
q = (1 + p) / 2
only = full_levels(S, 0.0, NF, strain=strain / hw)
assert abs((only[2] - only[0]) * hw / (2 * q * strain) - 1) < 1e-4
both = full_levels(S, Lam, NF, strain=strain / hw)
delta_strain = (both[2] - both[0]) * hw
assert abs(delta_strain / np.hypot(p * lam, 2 * q * strain) - 1) < 1e-4

# ---- quadratic coupling at fixed depth and given barrier ----
b = barrier / hw
quad = b / (4 * S - 2 * b)
f = np.sqrt(2 * S * (1 - 2 * quad))
rho = np.linspace(0, 4, 40001)
low = np.min(0.5 * rho ** 2 - abs(f * rho + quad * rho ** 2))
saddle = np.min(0.5 * rho ** 2 - abs(f * rho - quad * rho ** 2))
assert abs(low + S) < 1e-6 and abs(saddle - low - b) < 1e-6
warped = full_levels(S, Lam, NF, quad=quad)
delta_quad = (warped[2] - warped[0]) * hw

# ---- two modes in place of one ----
assert abs(multimode_factor([hw], [ejt], 12) - ham_factor(S, 12)) < 1e-10
same = multimode_factor([hw, hw], [0.3 * ejt, 0.7 * ejt], 8)
assert abs(same - ham_factor(S, 8)) < 1e-10
modes = [60.0, 110.0]
p_two = multimode_factor(modes, [ejt / 2, ejt / 2], 12)
assert abs(p_two - multimode_factor(modes, [ejt / 2, ejt / 2], 10)) < 1e-3

# ---- thermal populations ----
kT = {T: const.k * T / const.e * 1e3 for T in (4, 300)}
upper = 1 / (1 + np.exp(hw * delta / kT[4]))

# ---- printed numbers ----
print(f"phonon quantum {hw:.1f} meV, Jahn-Teller energy {ejt:.1f} meV")
print(f"bare spin-orbit splitting {lam:.2f} meV, S = {S:.4f}")
print("couplings t0..t3 (meV):", *[f"{hw * hop(n, S):.3f}" for n in range(4)])
weights = chain(S, 0.0, NREF)[1][:, 0] ** 2
print("phonon weights n=0..5:", *[f"{w:.5f}" for w in weights[:6]])
print(f"ground energy without spin-orbit {hw * reference[0]:.4f} meV")
print("N, p, splitting (meV), error of p, bound on error of p")
for N, pn, dn, err, bound in rows:
    print(f"{N:3d} {pn:.8f} {dn:.7f} {err:.1e} {bound:.1e}")
print(f"converged Ham factor p = {p:.6f}")
print(f"first-order splitting p*lambda = {p * lam:.6f} meV")
print(f"full splitting = {hw * delta:.6f} meV = {hw * delta * to_GHz:.2f} GHz")
print(f"full minus first order = {hw * delta - p * lam:.2e} meV")
print(f"splitting from coordinate grid = {hw * delta_grid:.6f} meV")
print(f"cubic test: remainder ratio on doubling lambda = {remainder[1]/remainder[0]:.3f}")
print(f"weak limit (1-p)/(4S) at S=0.0001: {weak:.5f}")
print(f"strong limit 16 S^2 p at S=40, 80: {strong[0]:.4f}, {strong[1]:.4f}")
print("S, phonons N for certified p error below 1e-6, p")
for s, N, ps in needed:
    print(f"{s:4.1f} {N:3d} {ps:.6f}")
print(f"p with Jahn-Teller energy -10 %, +10 %: "
      f"{ham_factor(0.9 * S, NREF):.4f}, {ham_factor(1.1 * S, NREF):.4f}")
print(f"barrier {barrier:.1f} meV: quadratic constant {quad:.5f} (units of hw)")
print(f"splitting with that barrier = {delta_quad:.4f} meV")
print(f"two modes {modes[0]:.0f} and {modes[1]:.0f} meV: p = {p_two:.4f}")
print(f"two-mode first-order splitting = {p_two * lam:.4f} meV")
print(f"strain reduction factor q = {q:.4f}")
print(f"splitting with bare strain term {strain:.2f} meV = {delta_strain:.4f} meV")
print(f"next vibronic level above ground = {hw * vibronic_gap:.3f} meV")
print(f"kT at 4 K = {kT[4]:.4f} meV, at 300 K = {kT[300]:.3f} meV")
print(f"upper-branch population at 4 K = {upper:.4f}")
print(f"Boltzmann factor of next vibronic level at 300 K = "
      f"{np.exp(-hw * vibronic_gap / kT[300]):.4f}")
print("done: every assertion held")
```

Output:

```
phonon quantum 85.0 meV, Jahn-Teller energy 42.0 meV
bare spin-orbit splitting 0.80 meV, S = 0.4941
couplings t0..t3 (meV): 84.499 84.499 119.499 119.499
phonon weights n=0..5: 0.57714 0.33673 0.07144 0.01306 0.00146 0.00016
ground energy without spin-orbit 20.4569 meV
N, p, splitting (meV), error of p, bound on error of p
  1 0.44933310 0.3594639 1.5e-01 4.9e+00
  2 0.33596838 0.2687729 3.6e-02 6.5e-01
  3 0.30659417 0.2452739 6.5e-03 2.7e-01
  4 0.30107254 0.2408567 9.6e-04 9.8e-02
  6 0.30012000 0.2400947 9.3e-06 1.0e-02
  8 0.30011071 0.2400872 4.5e-08 7.6e-04
 10 0.30011066 0.2400872 1.3e-10 4.4e-05
 12 0.30011066 0.2400872 2.6e-13 2.0e-06
 16 0.30011066 0.2400872 2.8e-16 2.7e-09
converged Ham factor p = 0.300111
first-order splitting p*lambda = 0.240089 meV
full splitting = 0.240087 meV = 58.05 GHz
full minus first order = -1.35e-06 meV
splitting from coordinate grid = 0.240087 meV
cubic test: remainder ratio on doubling lambda = 7.994
weak limit (1-p)/(4S) at S=0.0001: 0.99960
strong limit 16 S^2 p at S=40, 80: 1.0391, 1.0191
S, phonons N for certified p error below 1e-6, p
 0.1   9 0.711820
 0.5  13 0.297017
 2.0  21 0.039547
 8.0  40 0.001210
p with Jahn-Teller energy -10 %, +10 %: 0.3280, 0.2755
barrier 3.0 meV: quadratic constant 0.01852 (units of hw)
splitting with that barrier = 0.2473 meV
two modes 60 and 110 meV: p = 0.2777
two-mode first-order splitting = 0.2222 meV
strain reduction factor q = 0.6501
splitting with bare strain term 0.10 meV = 0.2730 meV
next vibronic level above ground = 52.156 meV
kT at 4 K = 0.3447 meV, at 300 K = 25.852 meV
upper-branch population at 4 K = 0.3326
Boltzmann factor of next vibronic level at 300 K = 0.1330
done: every assertion held
```
